# Why silicon's transverse acoustic branches are flat: adiabatic bond charges: a numerical check

```python
"""Adiabatic bond charges (BCs) and flat transverse acoustic (TA) branches.

Result under test: eliminating massless BCs that are stiffly coupled to each
other and weakly tied to their bonds gives long-ranged ion-ion forces. Stiff
forces set the sound velocity. Weak ones cap the TA frequency on Gamma-X and
Gamma-L, where rigid tetrahedra have free motions that move the ions; at a
general wave vector there are none, and no such cap holds.

Chain: f = ion-BC spring, g = BC-BC spring, theta = phase per ion spacing.
  M w^2 = f (f+2g) (1-cos theta) / (f + g (1-cos theta))
  Phi_n = -(f/g) sqrt(f(f+2g)) lam^|n|  for n != 0
Diamond lattice: k = ion-BC stretching, g = BC-ion-BC bending,
  f = spring from a BC to the midpoint of its two ions, a = lattice constant.
  C44 = 4 k g / (3 a (k+2g)), independent of f
  M w_TA^2 <= f (3 + cos^2(q a/4)) on Gamma-X, equality for k, g -> infinity
All stiffnesses are in N/m; crystal positions are in units of a/4.
"""
import numpy as np
from scipy.constants import atomic_mass

MASS = 28 * atomic_mass
A_LAT = 0.54e-9


def terahertz(stiffness_value):
    return np.sqrt(stiffness_value / MASS) / (2 * np.pi) / 1e12


# ---------------------------------------------------------------- chain
def ring_matrix(n_ions, f, g):
    """Stiffness matrix of a ring, assembled spring by spring."""
    matrix = np.zeros((2 * n_ions, 2 * n_ions))

    def add_spring(i, j, strength):
        matrix[i, i] += strength
        matrix[j, j] += strength
        matrix[i, j] -= strength
        matrix[j, i] -= strength

    for n in range(n_ions):
        right = (n + 1) % n_ions
        add_spring(n_ions + n, n, f)
        add_spring(n_ions + n, right, f)
        add_spring(n_ions + n, n_ions + right, g)
    return matrix


def eliminate(matrix, n_keep):
    """Remove all coordinates after the first n_keep at zero force."""
    return matrix[:n_keep, :n_keep] - matrix[:n_keep, n_keep:] @ np.linalg.solve(
        matrix[n_keep:, n_keep:], matrix[n_keep:, :n_keep])


def chain_law(theta, f, g):
    s = 1 - np.cos(theta)
    return f * (f + 2 * g) * s / (f + g * s)


f_chain, g_chain, n_ring = 10.0, 100.0, 80
full_ring = ring_matrix(n_ring, f_chain, g_chain)
ion_ring = eliminate(full_ring, n_ring)
ratio = f_chain / g_chain
lam = 1 + ratio - np.sqrt(ratio * (2 + ratio))
root = np.sqrt(f_chain * (f_chain + 2 * g_chain))
distance = np.arange(1, 16)
assert np.allclose(ion_ring[0, distance], -ratio * root * lam**distance,
                   rtol=1e-7, atol=1e-10)
assert np.isclose(ion_ring[0, 0], ratio * (f_chain + 2 * g_chain - root))

ring_phases = 2 * np.pi * np.arange(n_ring) / n_ring
law_values = np.sort(chain_law(ring_phases, f_chain, g_chain))
assert np.allclose(np.linalg.eigvalsh(ion_ring), law_values, atol=1e-8)

# Adiabatic limit: keep the BCs as particles of very small mass.
relative_mass = np.r_[np.ones(n_ring), np.full(n_ring, 1e-6)]
dynamic = full_ring / np.sqrt(np.outer(relative_mass, relative_mass))
assert np.allclose(np.linalg.eigvalsh(dynamic)[:n_ring], law_values,
                   rtol=1e-4, atol=1e-5)

# Control: without BC-BC springs only nearest neighbours interact.
uncoupled = eliminate(ring_matrix(n_ring, f_chain, 0.0), n_ring)
assert np.isclose(uncoupled[0, 1], -f_chain / 2)
assert np.max(np.abs(uncoupled[0, 2:-1])) < 1e-12

# -------------------------------------------------------- diamond lattice
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
UNIT = BONDS / np.sqrt(3)


def crystal_matrix(q, k, g, f):
    """18 x 18 matrix: two ions, then four BCs; phases follow positions."""
    half_phase = np.exp(0.5j * BONDS @ q)
    rows, strengths = [], []
    for ion in (0, 1):
        phase = half_phase if ion == 0 else half_phase.conj()

        def relative(direction, bond):
            row = np.zeros(18, complex)
            row[6 + 3 * bond:9 + 3 * bond] = direction * phase[bond]
            row[3 * ion:3 * ion + 3] = -direction
            return row

        for i in range(4):
            rows.append(relative(UNIT[i], i))
            strengths.append(k)
            for j in range(i):
                rows.append(relative(UNIT[i], j) + relative(UNIT[j], i))
                strengths.append(g)
    for bond in range(4):
        for axis in range(3):
            row = np.zeros(18, complex)
            row[6 + 3 * bond + axis] = 1
            row[axis] = -0.5 * half_phase[bond].conj()
            row[3 + axis] = -0.5 * half_phase[bond]
            rows.append(row)
            strengths.append(f)
    rows = np.array(rows)
    return rows.conj().T @ (np.array(strengths)[:, None] * rows)


def ion_modes(h, k, g, f):
    """Values of M w^2 at wave vector h, given in units of 2 pi/a."""
    matrix = eliminate(crystal_matrix(np.pi / 2 * np.array(h), k, g, f), 6)
    return np.linalg.eigvalsh((matrix + matrix.conj().T) / 2)


def cap(h, f):
    return f * (3 + np.cos(np.pi * h / 2)**2)


k_si, g_si, f_si, f_locked = 250.0, 40.0, 15.0, 1e7
c44 = 4 * k_si * g_si / (3 * A_LAT * (k_si + 2 * g_si))
density = 8 * MASS / A_LAT**3
sound = np.sqrt(c44 / density)

# Sound is the same with weakly tied and with locked BCs.
h_small = 0.004
expected = MASS * (sound * 2 * np.pi * h_small / A_LAT)**2
for f_test in (f_si, f_locked):
    assert np.allclose(ion_modes([h_small, 0, 0], k_si, g_si, f_test)[:2],
                       expected, rtol=1e-3)

# The zone-centre optical mode does not feel f.
optical = 4 * k_si / 3 + 8 * g_si / 3
for f_test in (f_si, 5 * f_si):
    assert np.allclose(ion_modes([0, 0, 0], k_si, g_si, f_test)[3:], optical)

# The cap is reached for rigid tetrahedra and is a bound otherwise.
for h in (0.3, 0.5, 0.8, 1.0):
    assert np.allclose(ion_modes([h, 0, 0], 1e5, 1e5, 1.0)[:2],
                       cap(h, 1.0), rtol=2e-3)
    assert ion_modes([h, 0, 0], k_si, g_si, f_si)[1] < cap(h, f_si)

# Real-space force constants and BC response from a wave-vector grid.
n_grid = 10
primitive = np.array([[0, 2, 2], [2, 0, 2], [2, 2, 0]], float)
reciprocal = 2 * np.pi * np.linalg.inv(primitive).T
grid = np.array(list(np.ndindex(n_grid, n_grid, n_grid))) @ reciprocal / n_grid


def grid_data(f):
    ions, responses = [], []
    for q in grid:
        matrix = crystal_matrix(q, k_si, g_si, f)
        ions.append(eliminate(matrix, 6))
        responses.append(np.linalg.inv(matrix[6:, 6:]))
    return np.array(ions), np.array(responses)


def real_space_norm(data, first, second, separation):
    """Frobenius norm of one 3 x 3 block at the given separation."""
    wave = np.exp(-1j * grid @ np.array(separation, float))
    block = data[:, 3 * first:3 * first + 3, 3 * second:3 * second + 3]
    return np.linalg.norm(np.mean(wave[:, None, None] * block, axis=0))


ions_free, response_free = grid_data(f_si)
ions_locked, _ = grid_data(f_locked)
neighbours = [((1, 1, 1), "zigzag"), ((0, 2, 2), "zigzag"),
              ((-1, 3, 1), "folded"), ((0, 4, 0), "folded"),
              ((1, 3, 3), "zigzag"), ((2, 2, 4), "folded"),
              ((5, 1, 1), "folded"), ((-3, -3, -3), "folded"),
              ((0, 4, 4), "zigzag"), ((1, 5, 5), "zigzag")]
table = []
for vector, path in neighbours:
    other = vector[0] % 2
    table.append((vector, path, real_space_norm(ions_free, 0, other, vector),
                  real_space_norm(ions_locked, 0, other, vector)))
assert all(entry[3] < 0.01 for entry in table[2:])
assert table[4][2] > 10 * table[4][3]

# Next-but-one BC: straight on in the zigzag plane, or turned out of it.
shift = BONDS[0] - BONDS[1]
straight = real_space_norm(response_free, 0, 0, shift)
turned = real_space_norm(response_free, 0, 2, shift + (BONDS[2] - BONDS[0]) / 2)
assert straight > turned
across = UNIT - np.outer(UNIT @ UNIT[1], UNIT[1])
across_length = np.linalg.norm(across[0])
factor_straight = abs(across[0] @ -across[0]) / across_length**2
factor_turned = abs(across[0] @ -across[2]) / across_length**2
assert np.isclose(factor_straight, 1) and np.isclose(factor_turned, 0.5)

# ---------------------------------------------------------------- output
print(f"chain: f = {f_chain:.0f} N/m, g = {g_chain:.0f} N/m")
print(f"chain: decay factor lambda = {lam:.4f}")
print(f"chain: range = {-1 / np.log(lam):.3f} ion spacings")
for n in range(7):
    print(f"chain: Phi_{n} = {ion_ring[0, n]:.4f} N/m")
sound_stiffness = (f_chain + 2 * g_chain) / 2
print(f"chain: M w^2/theta^2 at small theta = {sound_stiffness:.1f} N/m")
print(f"chain: first-neighbour share = {-ion_ring[0, 1] / sound_stiffness:.4f}")
print("chain: M w^2 (N/m), and nearest-neighbour chain with the same top")
for part in (0.125, 0.25, 0.5, 0.75, 1.0):
    angle = part * np.pi
    print(f"  theta/pi = {part:.3f}: {chain_law(angle, f_chain, g_chain):.3f}, "
          f"{f_chain * (1 - np.cos(angle)):.3f}")
print(f"crystal: k = {k_si:.0f}, g = {g_si:.0f}, f = {f_si:.0f} N/m")
print(f"crystal: M = {MASS / atomic_mass:.0f} u, a = {A_LAT * 1e9:.2f} nm")
print(f"crystal: C44 = {c44 / 1e9:.2f} GPa")
print(f"crystal: TA sound velocity on Gamma-X = {sound / 1e3:.3f} km/s")
print(f"crystal: optical mode at Gamma = {optical:.1f} N/m = "
      f"{terahertz(optical):.2f} THz")
print("TA on Gamma-X in THz: free BCs, sound line, cap, locked BCs")
for h in (0.1, 0.25, 0.5, 0.75, 1.0):
    free = terahertz(ion_modes([h, 0, 0], k_si, g_si, f_si)[0])
    locked = terahertz(ion_modes([h, 0, 0], k_si, g_si, f_locked)[0])
    print(f"  qa/2pi = {h:.2f}: {free:.3f}, {sound * h / A_LAT / 1e12:.3f}, "
          f"{terahertz(cap(h, f_si)):.3f}, {locked:.3f}")
for name, f_test in (("free", f_si), ("locked", f_locked)):
    value = terahertz(ion_modes([0.5, 0.5, 0.5], k_si, g_si, f_test)[0])
    print(f"TA at L, {name} BCs = {value:.3f} THz")
print(f"projection factor: straight {factor_straight:.2f}, "
      f"turned {factor_turned:.2f}")
print(f"BC response norm: straight {straight * 1e3:.4f}, "
      f"turned {turned * 1e3:.4f} mm/N")
print("ion-ion force constant norm (N/m): free BCs, locked BCs")
for vector, path, free, locked in table:
    length = np.linalg.norm(vector) / 4
    print(f"  {vector} a/4, {length:.3f} a, {path}: {free:.4f}, {locked:.4f}")
print("finished without a failed check")
```

Output:

```
chain: f = 10 N/m, g = 100 N/m
chain: decay factor lambda = 0.6417
chain: range = 2.254 ion spacings
chain: Phi_0 = 16.4174 N/m
chain: Phi_1 = -2.9408 N/m
chain: Phi_2 = -1.8873 N/m
chain: Phi_3 = -1.2111 N/m
chain: Phi_4 = -0.7772 N/m
chain: Phi_5 = -0.4988 N/m
chain: Phi_6 = -0.3201 N/m
chain: M w^2/theta^2 at small theta = 105.0 N/m
chain: first-neighbour share = 0.0280
chain: M w^2 (N/m), and nearest-neighbour chain with the same top
  theta/pi = 0.125: 9.076, 0.761
  theta/pi = 0.250: 15.655, 2.929
  theta/pi = 0.500: 19.091, 10.000
  theta/pi = 0.750: 19.838, 17.071
  theta/pi = 1.000: 20.000, 20.000
crystal: k = 250, g = 40, f = 15 N/m
crystal: M = 28 u, a = 0.54 nm
crystal: C44 = 74.82 GPa
crystal: TA sound velocity on Gamma-X = 5.628 km/s
crystal: optical mode at Gamma = 440.0 N/m = 15.48 THz
TA on Gamma-X in THz: free BCs, sound line, cap, locked BCs
  qa/2pi = 0.10: 1.023, 1.042, 5.700, 1.040
  qa/2pi = 0.25: 2.334, 2.606, 5.612, 2.575
  qa/2pi = 0.50: 3.618, 5.211, 5.348, 4.952
  qa/2pi = 0.75: 4.053, 7.817, 5.071, 6.831
  qa/2pi = 1.00: 4.131, 10.422, 4.951, 7.623
TA at L, free BCs = 2.335 THz
TA at L, locked BCs = 5.390 THz
projection factor: straight 1.00, turned 0.50
BC response norm: straight 2.4388, turned 1.3793 mm/N
ion-ion force constant norm (N/m): free BCs, locked BCs
  (1, 1, 1) a/4, 0.433 a, zigzag: 119.4706, 117.8629
  (0, 2, 2) a/4, 0.707 a, zigzag: 13.5720, 10.0000
  (-1, 3, 1) a/4, 0.829 a, folded: 5.1275, 0.0000
  (0, 4, 0) a/4, 1.000 a, folded: 0.8526, 0.0000
  (1, 3, 3) a/4, 1.090 a, zigzag: 4.3403, 0.0000
  (2, 2, 4) a/4, 1.225 a, folded: 0.9791, 0.0000
  (5, 1, 1) a/4, 1.299 a, folded: 0.1830, 0.0000
  (-3, -3, -3) a/4, 1.299 a, folded: 1.0259, 0.0000
  (0, 4, 4) a/4, 1.414 a, zigzag: 2.0796, 0.0000
  (1, 5, 5) a/4, 1.785 a, zigzag: 0.7344, 0.0000
finished without a failed check
```
